\section*{Complex band structure from forward field-emission curves}

\textbf{Conventions for all problems.} A metal fills $x<0$ and an n-type semiconductor $x>0$. The donor density $N$ is uniform and the depletion region holds no free electrons. The forward bias $V>0$ drops entirely across this region. The barrier $\phi$ is the energy of the conduction-band edge at $x=0$ above the metal Fermi level; it does not depend on $V$, and image forces are left out. In the neutral semiconductor the Fermi level lies $\zeta\ge 0$ above the band edge. The charge quantum is $q>0$, the permittivity is $\varepsilon$, and $F$ denotes the magnitude of the electric field. Temperature is zero. An electron inside the gap, at depth $u$ below the local band edge, has the imaginary wavevector $i\kappa(u)$, with $\kappa(0)=0$. Its transmission probability is taken as $e^{-S}$, where $S=2\int\kappa\,dx$ runs over the forbidden region.

\subsection*{Problem 1. The exponent as an integral over energy}

Let $\psi(x)$ be the height of the local band edge above the edge in the neutral semiconductor. Find the field as a function of $\psi$, and write $S$ for an electron whose energy of motion along $x$ is $E$ above the neutral band edge.

\textbf{Solution.} Poisson's equation reads $\psi''=q^2N/\varepsilon$. Multiplying by $\psi'$ and integrating from the depletion edge, where $\psi=\psi'=0$, gives $\psi'^2=2q^2N\psi/\varepsilon$. Since $|\psi'|=qF$,
\begin{equation}
F(\psi)=\sqrt{\frac{2N\psi}{\varepsilon}} .
\label{field}
\end{equation}
At the surface $\psi$ equals the total band bending
\begin{equation}
E_b=\phi-qV+\zeta .
\label{bending}
\end{equation}
The electron is at depth $\psi-E$ below the local edge, so the forbidden region extends from $\psi=E_b$ to $\psi=E$. With $dx=-d\psi/(qF)$,
\begin{equation}
S(E,E_b)=2\int_E^{E_b}\frac{\kappa(\psi-E)}{qF(\psi)}\,d\psi .
\label{action}
\end{equation}
The bias enters through the upper limit alone, because $F(\psi)$ does not contain $V$.

\subsection*{Problem 2. Inverting the current curve}

Write the current density as $J=J_0e^{-S(\zeta,E_b)}$, where the exponent belongs to electrons at the semiconductor Fermi level. Express $\kappa$ through the slope of $\ln J$.

\textbf{Solution.} For $E=\zeta$ the depth at the surface is
\begin{equation}
D=E_b-\zeta=\phi-qV .
\end{equation}
Differentiating (\ref{action}) with respect to its upper limit gives
\begin{equation}
\frac{\partial S}{\partial E_b}=\frac{2\kappa(D)}{qF},\qquad F=\sqrt{\frac{2NE_b}{\varepsilon}} .
\label{derivative}
\end{equation}
From here on, $F$ without an argument is this surface field. Because $dE_b/dV=-q$, the exponent contributes $+2\kappa(D)/F$ to the slope of $\ln J$. Hence
\begin{equation}
\kappa(D)=\frac{F}{2}\left(\frac{d\ln J}{dV}-\frac{d\ln J_0}{dV}\right).
\label{inversion}
\end{equation}
If the variation of the prefactor $J_0$ is dropped, this becomes
\begin{equation}
\kappa(D)\simeq\kappa_{\rm app}\equiv\frac{F}{2}\,\frac{d\ln J}{dV} .
\label{apparent}
\end{equation}
Each bias probes one depth $D$, and no form of $\kappa(u)$ has been assumed.

\subsection*{Problem 3. The parabolic band}

Evaluate the exponent and its contribution to the slope for $\kappa(u)=\sqrt{2mu}/\hbar$. When is the slope $q/E_{00}$, with $E_{00}=(q\hbar/2)\sqrt{N/(m\varepsilon)}$?

\textbf{Solution.} Here $2\kappa(\psi-E)/(qF(\psi))=E_{00}^{-1}\sqrt{(\psi-E)/\psi}$. For $E>0$ the substitution $\psi=E\cosh^2t$ turns the integral into $2E\int\sinh^2t\,dt$, so that
\begin{equation}
S=\frac{1}{E_{00}}\left[\sqrt{E_b(E_b-E)}-E\,\mathrm{arcosh}\sqrt{\frac{E_b}{E}}\,\right].
\end{equation}
Setting $E=\zeta$ and using (\ref{derivative}), the exponent contributes
\begin{equation}
-\frac{dS}{dV}=\frac{2\kappa(D)}{F}=\frac{q}{E_{00}}\sqrt{\frac{D}{D+\zeta}} .
\label{parabolic}
\end{equation}
This equals $q/E_{00}$ when $\zeta=0$. For a degenerate semiconductor, $\zeta>0$, it is smaller and depends on bias.

\subsection*{Problem 4. The prefactor as an average over depth}

Let the transverse motion contribute an additive energy $\hbar^2k_\perp^2/(2m)$, and let $qV\ge\zeta$ and $D>0$. Find the slope of $\ln J$ including the prefactor, and bound $\kappa_{\rm app}$ for an increasing $\kappa(u)$.

\textbf{Solution.} The metal Fermi level lies at or below the neutral band edge, so every occupied conduction state faces empty metal states. At energy $E$ of motion along $x$, the occupied transverse states fill a disc in $k_\perp$ whose area is proportional to $\zeta-E$. The velocity along $x$ cancels the one-dimensional density of states, which leaves
\begin{equation}
J=C\int_0^\zeta(\zeta-E)\,e^{-S(E,E_b)}\,dE
\label{current}
\end{equation}
with $C$ independent of bias. Differentiating under the integral, with $\partial S/\partial E_b=2\kappa(E_b-E)/(qF)$, gives
\begin{equation}
\frac{d\ln J}{dV}=\frac{2}{F}\langle\kappa\rangle,\qquad
\langle\kappa\rangle=\frac{\int_0^\zeta(\zeta-E)\,\kappa(E_b-E)\,e^{-S}\,dE}{\int_0^\zeta(\zeta-E)\,e^{-S}\,dE} .
\label{average}
\end{equation}
Thus $\kappa_{\rm app}=\langle\kappa\rangle$. The weights are positive and the depths $E_b-E$ run from $D$ to $D+\zeta$. If $\kappa$ increases over this interval,
\begin{equation}
\kappa(D)<\kappa_{\rm app}<\kappa(D+\zeta) .
\label{bounds}
\end{equation}
Comparison with (\ref{inversion}) gives $d\ln J_0/dV=(2/F)[\langle\kappa\rangle-\kappa(D)]$, which is positive.

\subsection*{Problem 5. A nickel contact on heavily doped GaN}

A model Ni/n-GaN contact has $N=$ 2 × 10¹⁹ cm$^{-3}$. Assumed parameters are $\phi=$ 1.0 eV, $\zeta=$ 0.13 eV and a band-edge mass of 0.2 free-electron masses. Nickel enters through $\phi$. The field lies along the $c$ axis. The compiled 300 K values $\varepsilon/\varepsilon_0=$ 10.4 (Ioffe Institute) and $E_g=$ 3.44 eV (Wing 2021) serve as inputs of the zero-temperature model. Invented readings of $d\ln J/dV$ are 14.4, 14.7 and 14.9 V$^{-1}$ at $V=$ 0.2, 0.35 and 0.5 V. Extract $\kappa_{\rm app}$ and test two dispersions with the same band-edge mass: the parabolic one, $\kappa_{\rm p}(u)=\sqrt{2mu}/\hbar$, and the two-band form
\begin{equation}
\kappa_2(u)=\frac{\sqrt{2mu}}{\hbar}\sqrt{1-\frac{u}{E_g}} .
\label{twoband}
\end{equation}

\textbf{Solution.} Every reading satisfies $qV>\zeta$ and $D>0$, so Problem 4 applies. At the first reading $E_b=$ 0.930 eV, and (\ref{derivative}) gives $F=$ 0.254 V/nm. Equation (\ref{apparent}) then yields $\kappa_{\rm app}=$ 1.83 nm$^{-1}$. The same steps at the other biases complete the first five columns below. The last column is the average (\ref{average}) evaluated with $\kappa_2$ both in the integrand and in $S$. Wavevectors are in nm$^{-1}$.

\begin{center}
\begin{tabular}{cccccccc}
$V$ (V) & $D$ (eV) & $F$ (V/nm) & $d\ln J/dV$ (V$^{-1}$) & $\kappa_{\rm app}$ & $\kappa_{\rm p}(D)$ & $\kappa_2(D)$ & $\langle\kappa_2\rangle$ \\
\hline
0.2 & 0.800 & 0.254 & 14.4 & 1.83 & 2.05 & 1.80 & 1.83 \\
0.35 & 0.650 & 0.233 & 14.7 & 1.71 & 1.85 & 1.66 & 1.71 \\
0.5 & 0.500 & 0.209 & 14.9 & 1.56 & 1.62 & 1.50 & 1.56
\end{tabular}
\end{center}

\emph{Parabolic band.} By (\ref{bounds}), $\kappa_{\rm app}$ would have to exceed $\kappa_{\rm p}(D)$. It is smaller at all three biases, so the readings contradict the parabolic dispersion with the assumed parameters.

\emph{Two-band form.} The function $\kappa_2(u)$ increases for $u<E_g/2$, which covers all depths involved. The extracted values lie between $\kappa_2(D)$ and $\kappa_2(D+\zeta)$, and they agree with $\langle\kappa_2\rangle$ to within one per cent. The readings are therefore consistent with (\ref{twoband}).

\emph{Effect of the prefactor.} In the two-band model, identifying $\kappa_{\rm app}$ with $\kappa(D)$ overestimates $\kappa(D)$ by 2.2\% at the first bias and by 4.3\% at the last.

\emph{Reading the curve.} From the first bias to the last, the logarithmic slope rises by 3.5\%, while $\kappa_{\rm app}$ falls by 15\%. The difference comes from the surface field, which falls by 18\%. The slope must therefore be multiplied by $F/2$ at each bias before it is read as a dispersion.